# Why image attraction sets a minimum ion entry angle on flat metal: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: an ion with energy E parallel to a flat metal, which gains
normal energy W by image attraction, enters at an angle to the surface of at least
    theta_min = arctan(sqrt(W/E)),   W = C*(1/z_s - 1/z0),   C = e^2/(16 pi eps0).
z0: launch height, z_s: height where the ion is neutralized (entry plane), both
measured from the image plane. E_n: normal energy at launch.
Units: nm, eV, fs; mass in eV fs^2/nm^2. The angle is that before repulsion acts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipkm1

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm
C = COULOMB / 4
MASS_AR_U = 39.95
MASS = MASS_AR_U * const.atomic_mass * 1e12 / const.e     # eV fs^2/nm^2


def gain(z_s, z0):
    return C * (1 / z_s - 1 / z0)


def entry_angle(normal_gain, parallel_energy, launch_normal=0.0):
    return np.degrees(np.arctan(np.sqrt((launch_normal + normal_gain) / parallel_energy)))


def travel_length(z_s, z0, parallel_energy):
    u = z_s / z0
    return np.sqrt(parallel_energy * z0**3 / C) * (
        np.sqrt(u * (1 - u)) + np.arccos(np.sqrt(u)))


# ---- Electrostatics: the induced charge must make the metal an equipotential ----
def induced_density(r, h):
    return -h / (2 * np.pi * (r * r + h * h)**1.5)        # in units of e


def plane_potential_of_induced_charge(s, h):
    def ring(r):
        elliptic = ellipkm1(((r - s) / (r + s))**2)
        return induced_density(r, h) * 2 * np.pi * r * 2 / np.pi * elliptic / (r + s)
    parts = [(0, s), (s, 2 * s + h), (2 * s + h, np.inf)]
    return sum(quad(ring, a, b, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
               for a, b in parts)


for s in (0.2, 1.0, 3.0):
    total = plane_potential_of_induced_charge(s, 0.7) + 1 / np.hypot(s, 0.7)
    assert abs(total) < 1e-6


def force_from_induced_charge(h):
    # r = h*t keeps the integrand on a scale of order one
    def ring_pull(t):
        r = h * t
        return -induced_density(r, h) * 2 * np.pi * r * h / (r * r + h * h)**1.5 * h
    return COULOMB * quad(ring_pull, 0, np.inf, epsabs=1e-11, epsrel=1e-10)[0]


# ---- Trajectories ----
def fly_to_entry(parallel_energy, z_s, z0, launch_normal=0.0, inward=True,
                 mass=MASS, strength=C):
    """Newton's equations for the ion; state = x, z, vx, vz."""
    def rhs(t, y):
        return [y[2], y[3], 0.0, -strength / y[1]**2 / mass]

    def reached(t, y):
        return y[1] - z_s
    reached.terminal = True
    reached.direction = -1
    vz = np.sqrt(2 * launch_normal / mass) * (-1 if inward else 1)
    start = [0.0, z0, np.sqrt(2 * parallel_energy / mass), vz]
    sol = solve_ivp(rhs, (0, 1e6), start, method="DOP853", events=reached,
                    rtol=1e-10, atol=1e-13)
    assert sol.status == 1
    return sol.y_events[0][0], sol.t_events[0][0]


def path_angle(state):
    return np.degrees(np.arctan2(abs(state[3]), state[2]))


E = 100.0          # parallel energy, eV
Z0 = 2.0           # launch height, nm
ZS = 0.3           # neutralization height, nm (rough)
DEPTH = 100.0      # sidewall depth, nm
WIDTH = 40.0       # trench width, nm

W = gain(ZS, Z0)
W_far = C / ZS
theta = entry_angle(W, E)
work = quad(force_from_induced_charge, ZS, Z0, epsrel=1e-9)[0]
assert abs(work / W - 1) < 1e-7

entry, fall_time = fly_to_entry(E, ZS, Z0)
theta_path = path_angle(entry)
length = travel_length(ZS, Z0, E)
assert abs(theta_path - theta) < 1e-5
assert abs(entry[0] / length - 1) < 1e-6

# Other energies and heights, and a different mass
for energy, z_s, z0 in ((30.0, 0.2, 1.0), (300.0, 0.5, 4.0), (5.0, 0.3, 3.0)):
    state, _ = fly_to_entry(energy, z_s, z0, mass=4 * MASS)
    assert abs(path_angle(state) - entry_angle(gain(z_s, z0), energy)) < 1e-5
    assert abs(state[0] / travel_length(z_s, z0, energy) - 1) < 1e-6

# Lower bound: launches toward and away from the wall
for launch_normal, inward in ((0.02, True), (0.1, True), (0.5, True),
                              (0.02, False), (0.1, False)):
    state, _ = fly_to_entry(E, ZS, Z0, launch_normal, inward)
    assert path_angle(state) > theta_path
    assert abs(path_angle(state) - entry_angle(W, E, launch_normal)) < 1e-5

# Without image attraction a nearly grazing entry is possible
TINY_NORMAL = 1e-4
state, _ = fly_to_entry(E, ZS, Z0, TINY_NORMAL, strength=0.0)
theta_no_image = path_angle(state)
state, _ = fly_to_entry(E, ZS, Z0, TINY_NORMAL)
theta_with_image = path_angle(state)
assert theta_no_image < 0.1 < theta < theta_with_image

# ---- Neutral atom below the entry plane: repulsive flat wall B*exp(-z/a) ----
WALL_B, WALL_A = 50.0, 0.025       # eV, nm (model values)


def neutral_rhs(t, y):
    return [y[2], y[3], 0.0, WALL_B / WALL_A * np.exp(-y[1] / WALL_A) / MASS]


def turning(t, y):
    return y[3]


def departed(t, y):
    return y[1] - 1.0


turning.direction = 1
departed.terminal = True
departed.direction = 1
sol = solve_ivp(neutral_rhs, (0, 1e5), entry, method="DOP853", max_step=5.0,
                events=(turning, departed), rtol=1e-10, atol=1e-13)
assert sol.status == 1 and len(sol.y_events[0]) == 1
turn_state = sol.y_events[0][0]
theta_turn = path_angle(turn_state)
theta_exit = path_angle(sol.y_events[1][0])
assert 0 < turn_state[1] < ZS and theta_turn < 1e-5
# the wall potential is not quite zero at the entry plane, hence this tolerance
assert abs(theta_exit / theta - 1) < 1e-3

# ---- Strip beside the wall from which parallel ions reach it within its depth ----
strip = brentq(lambda h: travel_length(ZS, h, E) - DEPTH, 0.5, 20.0)
state_in, _ = fly_to_entry(E, ZS, 0.98 * strip)
state_out, _ = fly_to_entry(E, ZS, 1.02 * strip)
assert state_in[0] < DEPTH < state_out[0]

# ---- Neglected effects ----
# Opposite wall: energy of a charge between two grounded planes (image series)
n = np.arange(1, 20001)


def second_wall_energy(z):
    d = n * WIDTH
    return -C * np.sum(2 * z * z / (d * (d * d - z * z)))


second_wall_gain = second_wall_energy(Z0) - second_wall_energy(ZS)

# Metal response at finite speed: Drude surface response of free-electron aluminium
LATTICE_AL = 0.405                  # nm, rough
density = 12 / (LATTICE_AL * 1e-9)**3
omega_p = np.sqrt(density * const.e**2 / (const.epsilon_0 * const.m_e)) * 1e-15  # 1/fs
omega_s = omega_p / np.sqrt(2)
v_fermi = const.hbar * (3 * np.pi**2 * density)**(1 / 3) / const.m_e * 1e-6      # nm/fs
speed = np.sqrt(2 * E / MASS)
damping = v_fermi / ZS              # electrons cross the field region in about z/v_F

nodes, weights = np.polynomial.laguerre.laggauss(20)
phi = (np.arange(64) + 0.5) * 2 * np.pi / 64
k = (nodes / (2 * ZS))[:, None]
omega = k * speed * np.cos(phi)[None, :]
measure = weights[:, None] / (2 * ZS) * (2 * np.pi / 64)   # exp(-2 k z) dk dphi
response_shift = omega**2 / (omega_s**2 - omega**2)        # undamped response minus 1
dynamic_fraction = np.sum(measure * response_shift) / np.sum(measure)
assert abs(dynamic_fraction / (speed / (2 * ZS * omega_s))**2 - 1) < 1e-3
damped = omega_s**2 / (omega_s**2 - omega**2 - 1j * damping * omega)
drag_integral = COULOMB / (2 * np.pi) * np.sum(measure * k * np.cos(phi) * damped.imag)


def drag(z):
    return C * speed * (v_fermi / z) / (omega_p**2 * z**3)


assert abs(drag_integral / drag(ZS) - 1) < 1e-3
drag_loss = quad(lambda z: drag(z) * np.sqrt(E / gain(z, Z0)), ZS, Z0, limit=200)[0]

# Polarization of the ion by its image field, and attraction of the neutral atom
ALPHA_ION, ALPHA_ATOM, ATOM_QUANTUM = 1.0e-3, 1.6e-3, 16.0    # nm^3, nm^3, eV (rough)
image_field = C / ZS**2                                     # V/nm
polarization = 0.5 * ALPHA_ION * image_field**2 / COULOMB
neutral_attraction = ATOM_QUANTUM * ALPHA_ATOM / 8 / ZS**3

TRANSVERSE = 0.025                  # eV, rough mean normal energy of plasma ions
PATCH = 0.1                         # eV, rough work-function variation
EPS_STATIC, EPS_OPTICAL = 9.0, 3.0  # aluminium oxide, rough


def oxide_angle(eps):
    return entry_angle(W * (eps - 1) / (eps + 1), E)


step = LATTICE_AL / np.sqrt(3)

# ---- Output ----
print(f"Image constant C = e^2/(16 pi eps0): {C:.4f} eV nm")
print(f"Parallel energy E: {E:.0f} eV; argon mass: {MASS_AR_U:.2f} u")
print(f"Launch height z0: {Z0:.1f} nm; neutralization height z_s: {ZS:.1f} nm")
print(f"Sidewall depth: {DEPTH:.0f} nm; trench width: {WIDTH:.0f} nm")
print(f"Normal energy gain W, formula: {W:.4f} eV")
print(f"Normal energy gain W, work of induced charge: {work:.4f} eV")
print(f"sqrt(W/E): {np.sqrt(W / E):.4f}")
print(f"Minimum entry angle, formula: {theta:.3f} deg")
print(f"Entry angle, integrated trajectory: {theta_path:.3f} deg")
print(f"Travel along wall, formula: {length:.2f} nm")
print(f"Travel along wall, trajectory: {entry[0]:.2f} nm")
print(f"Time to entry: {fall_time / 1000:.3f} ps")
print(f"Parallel speed: {speed * 1000:.2f} km/s")
print(f"Normal speed at entry: {abs(entry[3]) * 1000:.3f} km/s")
print(f"Distant launch: W = {W_far:.4f} eV, angle = {entry_angle(W_far, E):.3f} deg")
for energy in (30.0, 300.0, 1000.0):
    print(f"Minimum angle at E = {energy:.0f} eV, same W: {entry_angle(W, energy):.3f} deg")
print(f"Launch normal energy in image on/off test: {TINY_NORMAL:.4f} eV")
print(f"Entry angle without image force: {theta_no_image:.3f} deg")
print(f"Entry angle with image force: {theta_with_image:.3f} deg")
print(f"Repulsive wall model: B = {WALL_B:.0f} eV, a = {WALL_A:.3f} nm")
print(f"Turning height of neutral: {turn_state[1]:.3f} nm")
print(f"Path angle at turning point: {theta_turn:.3f} deg")
print(f"Exit angle of reflected neutral: {theta_exit:.3f} deg")
print(f"Outer edge of collecting strip, from image plane: {strip:.3f} nm")
print(f"Share of trench width up to that edge, both walls, including the part below the entry plane: {200 * strip / WIDTH:.1f} %")
for z_s in (0.2, 0.5):
    print(f"Neutralized at {z_s:.1f} nm: W = {gain(z_s, Z0):.3f} eV, "
          f"angle = {entry_angle(gain(z_s, Z0), E):.2f} deg")
print(f"Angle with launch normal energy {TRANSVERSE:.3f} eV: "
      f"{entry_angle(W, E, TRANSVERSE):.3f} deg")
print(f"Launch tilt for that normal energy: {entry_angle(0.0, E, TRANSVERSE):.2f} deg")
print(f"Change of W by opposite wall: {second_wall_gain * 1000:.4f} meV")
print(f"Al lattice constant (rough): {LATTICE_AL:.3f} nm")
print(f"Al surface plasmon energy, free electrons: "
      f"{const.hbar * omega_s * 1e15 / const.e:.1f} eV")
print(f"Relative change of image energy by ion speed: {dynamic_fraction:.1e}")
print(f"Al Fermi speed, free electrons: {v_fermi * 1000:.0f} km/s")
print(f"Drag at z_s: {drag(ZS) * 1000:.2f} meV/nm")
print(f"Parallel energy lost to drag: {drag_loss * 1000:.1f} meV")
print(f"Image field at z_s: {image_field:.2f} V/nm")
print(f"Ion polarizability (rough): {ALPHA_ION:.1e} nm^3")
print(f"Ion polarization energy at z_s: {polarization * 1000:.1f} meV")
print(f"Atom polarizability {ALPHA_ATOM:.1e} nm^3, quantum {ATOM_QUANTUM:.0f} eV (rough)")
print(f"Neutral-atom attraction at z_s, ideal metal, one-oscillator estimate (about a quarter too low for argon): {neutral_attraction * 1000:.0f} meV")
print(f"Hypothetical entry angle if that attraction acted before neutralization (it does not): {entry_angle(W + neutral_attraction, E):.2f} deg")
print(f"Angle if W itself changed by -/+ {PATCH:.1f} eV (work-function patches of that size do far less): {entry_angle(W - PATCH, E):.2f}, "
      f"{entry_angle(W + PATCH, E):.2f} deg")
print(f"Thick oxide, static permittivity {EPS_STATIC:.0f}: {oxide_angle(EPS_STATIC):.2f} deg")
print(f"Thick oxide, optical permittivity {EPS_OPTICAL:.0f}: {oxide_angle(EPS_OPTICAL):.2f} deg")
print(f"Al(111) step height: {step:.3f} nm")
print(f"Path along wall per step height at entry angle: {step / np.sqrt(W / E):.2f} nm")
print("PASS")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 187, in <module>
    assert abs(dynamic_fraction / (speed / (2 * ZS * omega_s))**2 - 1) < 1e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program's average of the metal's delayed response over wave vector and direction. The numerator summed over all 64 directions, but the normalizing sum ran over an array with only one direction column, so the computed fraction was 64 times too large. The weights are now spread over the full grid of wave vectors and directions before either sum is taken. The formulas, the tested quantities and all tolerances are unchanged.

Diff:

```diff
@@ -182,5 +182,7 @@
 k = (nodes / (2 * ZS))[:, None]
 omega = k * speed * np.cos(phi)[None, :]
-measure = weights[:, None] / (2 * ZS) * (2 * np.pi / 64)   # exp(-2 k z) dk dphi
+# weight exp(-2 k z) dk dphi at every point of the (k, phi) grid
+measure = np.outer(weights / (2 * ZS), np.full(phi.size, 2 * np.pi / phi.size))
+assert measure.shape == omega.shape
 response_shift = omega**2 / (omega_s**2 - omega**2)        # undamped response minus 1
 dynamic_fraction = np.sum(measure * response_shift) / np.sum(measure)
```

The mended program passes:

```
Image constant C = e^2/(16 pi eps0): 0.3600 eV nm
Parallel energy E: 100 eV; argon mass: 39.95 u
Launch height z0: 2.0 nm; neutralization height z_s: 0.3 nm
Sidewall depth: 100 nm; trench width: 40 nm
Normal energy gain W, formula: 1.0200 eV
Normal energy gain W, work of induced charge: 1.0200 eV
sqrt(W/E): 0.1010
Minimum entry angle, formula: 5.767 deg
Entry angle, integrated trajectory: 5.767 deg
Travel along wall, formula: 72.13 nm
Travel along wall, trajectory: 72.13 nm
Time to entry: 3.282 ps
Parallel speed: 21.98 km/s
Normal speed at entry: 2.220 km/s
Distant launch: W = 1.2000 eV, angle = 6.251 deg
Minimum angle at E = 30 eV, same W: 10.447 deg
Minimum angle at E = 300 eV, same W: 3.337 deg
Minimum angle at E = 1000 eV, same W: 1.829 deg
Launch normal energy in image on/off test: 0.0001 eV
Entry angle without image force: 0.057 deg
Entry angle with image force: 5.767 deg
Repulsive wall model: B = 50 eV, a = 0.025 nm
Turning height of neutral: 0.097 nm
Path angle at turning point: 0.000 deg
Exit angle of reflected neutral: 5.768 deg
Outer edge of collecting strip, from image plane: 2.474 nm
Share of trench width up to that edge, both walls, including the part below the entry plane: 12.4 %
Neutralized at 0.2 nm: W = 1.620 eV, angle = 7.25 deg
Neutralized at 0.5 nm: W = 0.540 eV, angle = 4.20 deg
Angle with launch normal energy 0.025 eV: 5.837 deg
Launch tilt for that normal energy: 0.91 deg
Change of W by opposite wall: -0.0530 meV
Al lattice constant (rough): 0.405 nm
Al surface plasmon energy, free electrons: 11.2 eV
Relative change of image energy by ion speed: 4.7e-06
Al Fermi speed, free electrons: 2025 km/s
Drag at z_s: 3.44 meV/nm
Parallel energy lost to drag: 4.4 meV
Image field at z_s: 4.00 V/nm
Ion polarizability (rough): 1.0e-03 nm^3
Ion polarization energy at z_s: 5.6 meV
Atom polarizability 1.6e-03 nm^3, quantum 16 eV (rough)
Neutral-atom attraction at z_s, ideal metal, one-oscillator estimate (about a quarter too low for argon): 119 meV
Hypothetical entry angle if that attraction acted before neutralization (it does not): 6.09 deg
Angle if W itself changed by -/+ 0.1 eV (work-function patches of that size do far less): 5.48, 6.04 deg
Thick oxide, static permittivity 9: 5.16 deg
Thick oxide, optical permittivity 3: 4.08 deg
Al(111) step height: 0.234 nm
Path along wall per step height at entry angle: 2.32 nm
PASS
```
